**Tran-Blaha exchange potential: uniform-gas limit and gap opening, tested numerically**

The potential is $v_{TB}=c\,v_{BR}+(3c-2)v_\tau$ per spin, where $v_{BR}$ is the Becke-Roussel hole potential with parameter $\gamma$, $v_\tau=C\sqrt{2t/\rho}$, $C=\sqrt{5/12}/\pi$, $\rho$ is the spin density and $t$ the kinetic energy density, in Hartree atomic units. In the uniform gas $v_{TB}/v_{LDA}=1+\tfrac32c(\eta_0-1)$ with $\eta_0=v_{BR}/v_{Slater}$, and at fixed density $dE_g/dc=\langle W\rangle_{CBM}-\langle W\rangle_{VBM}$ with $W=v_{BR}+3v_\tau$. The program asserts the model hole's on-top value, curvature and potential against quadrature, the Slater and LDA potentials from the gas hole, the coefficient $3c-2$ and the residual formula for six values of $c$ at three densities, and $v_{BR}$ of hydrogen against the Hartree integral. It asserts opposite signs of $W$ at the midpoint of two 1s centres with one or two filled orbitals. For a self-consistent plane-wave model insulator (cubic cosine potential, Hartree plus exchange, no correlation) it asserts the gap slope against finite differences, the ordering of $W$ from site to cube centre, positive partial contributions, gaps rising with $c$, and, for the gap at the self-consistent $c$ only, stability to 0.002 hartree under a finer basis, grid and mesh. The output gives $\eta_0=0.99960$ at $\gamma=0.8$, an exact limit at $\gamma^*=0.79704$, and frozen and self-consistent slopes of 0.280 and 0.243 hartree at $c=1$. The gap goes from 3.48 eV with LDA exchange to 4.47 eV at $c=1$ and 7.48 eV at the self-consistent $c=1.403$.

## Numerical verification

```python
# Tran-Blaha exchange potential, per spin, Hartree atomic units (hbar = m = e = 1):
#   v_TB = c v_BR + (3c-2) v_tau,  v_tau = C sqrt(2t/rho),  C = sqrt(5/12)/pi,
#   t = (1/2) sum |grad psi|^2,  v_BR = Becke-Roussel hole potential (parameter gamma).
# Claims tested:
#  uniform gas: v_Slater = 1.5 v_LDA, v_tau = -0.5 v_LDA, so 3c-2 is the unique coefficient;
#    with v_BR, v_TB/v_LDA = 1 + 1.5 c (eta0-1), eta0 = v_BR/v_Slater, exact at gamma*.
#  W = dv_TB/dc = v_BR + 3 v_tau at fixed density; d(gap)/dc = <W>_CBM - <W>_VBM;
#    W is low on sites, high between filled shells, negative at a one-orbital midpoint.
# rho: spin density, k = (6 pi^2 rho)^(1/3), Q: hole curvature, eta = v_BR/(-3k/2pi).
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import spherical_jn
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
C = np.sqrt(5/12)/pi

def br_from_curvature(rho, Q):
    rho = np.asarray(rho, float)
    z = 1.5*np.asarray(Q, float)/(pi**(2/3)*rho**(5/3))
    lo, hi = np.zeros_like(z), np.full_like(z, 64.0)
    for _ in range(52):
        x = 0.5*(lo + hi)
        above = (x - 2)*np.exp(2*x/3) > z*x
        hi, lo = np.where(above, x, hi), np.where(above, lo, x)
    x = 0.5*(lo + hi)
    a = (8*pi*rho*np.exp(x))**(1/3)
    return -(a/x)*(-np.expm1(-x) - 0.5*x*np.exp(-x)), x, a

def tb_parts(rho, grad2, lap, t, gamma=0.8):
    Q = (lap - 2*gamma*(2*t - grad2/(4*rho)))/6
    return br_from_curvature(rho, Q)[0], C*np.sqrt(2*t/rho)

# ---- Becke-Roussel hole: on-top value, curvature and potential by quadrature
mu, wmu = np.polynomial.legendre.leggauss(20)
for rho0, Q0 in [(0.3, -0.4), (0.01, -0.002), (0.01, 0.0), (1e-3, 4e-4)]:
    v, x, a = map(float, br_from_curvature(rho0, Q0))
    b = x/a
    hole = lambda r: a**3/(8*pi)*np.exp(-a*r)
    s = 2e-3*b
    avg = 0.5*np.sum(wmu*hole(np.sqrt(b*b + s*s - 2*b*s*mu)))
    assert abs(hole(b)/rho0 - 1) < 1e-10
    assert abs((avg - hole(b))/s**2 - Q0) < 1e-4*rho0*a*a
    pot = -(quad(lambda r: 4*pi*r*r*hole(r)/b, 0, b)[0] + quad(lambda r: 4*pi*r*hole(r), b, np.inf)[0])
    assert abs(pot - v) < 1e-8

# ---- uniform gas from the definitions
n8, w8 = np.polynomial.legendre.leggauss(8)
SMAX = 3000
sg = (np.arange(SMAX)[:, None] + 0.5*(n8 + 1)).ravel()
sw = np.tile(0.5*w8, SMAX)
kf = lambda rho: (6*pi**2*rho)**(1/3)
gas_hole = lambda rho, s: 9*rho*(spherical_jn(1, kf(rho)*s)/(kf(rho)*s))**2
def slater_quad(rho):
    tail = 36*pi*rho/kf(rho)**2/(4*(kf(rho)*SMAX)**2)
    return -np.sum(sw*4*pi*sg*gas_hole(rho, sg)) - tail
def eta_gas(gamma, rho=0.01):
    return float(tb_parts(rho, 0.0, 0.0, 0.3*kf(rho)**2*rho, gamma)[0])/(-1.5*kf(rho)/pi)
eta0 = eta_gas(0.8)
gamma_star = brentq(lambda g: eta_gas(g) - 1, 0.6, 1.0, xtol=1e-13)
assert 1e-6 < abs(eta0 - 1) < 2e-3
for rs in (1.5, 5.0, 3.0):
    rho = 3/(8*pi*rs**3); k = kf(rho)
    for s in (0.7, 2.9):
        dm = quad(lambda q: q*np.sin(q*s)/s, 0, k)[0]/(2*pi**2)
        assert abs(dm**2/rho - gas_hole(rho, s)) < 1e-10*rho
    t = quad(lambda q: q**4/2, 0, k)[0]/(2*pi**2)
    s = 0.01/k
    assert abs((gas_hole(rho, s) - rho)/s**2/(-2*t/3) - 1) < 1e-4
    vS = slater_quad(rho)
    h = 1e-3*rho
    vL = (0.5*(rho + h)*slater_quad(rho + h) - 0.5*(rho - h)*slater_quad(rho - h))/(2*h)
    assert abs(vS/(-1.5*k/pi) - 1) < 1e-7 and abs(vL/(-k/pi) - 1) < 2e-6
    vbr, vtau = map(float, tb_parts(rho, 0.0, 0.0, t))
    vbr_star = float(tb_parts(rho, 0.0, 0.0, t, gamma_star)[0])
    for c in (-0.012, 0.5, 1.0, 1.3, 1.7, 2.5):
        assert abs((vL - c*vS)/vtau - (3*c - 2)) < 1e-5
        assert abs((c*vbr_star + (3*c - 2)*vtau)/vL - 1) < 3e-6
        assert abs((c*vbr + (3*c - 2)*vtau)/vL - 1 - 1.5*c*(eta0 - 1)) < 3e-6
print(f"C = {C:.5f}, 3C = {3*C:.5f}")
print(f"gas rs = {rs} bohr: rho_sigma = {rho:.6f} bohr^-3, k = {k:.5f} bohr^-1")
print(f"gas v_Slater = {vS:.5f}, v_LDA = {vL:.5f}, v_tau = {vtau:.5f} hartree")
for gam in (0.8, 1.0):
    xg = float(br_from_curvature(rho, -2*gam*t/3)[1])
    print(f"gas gamma = {gam}: x = {xg:.5f}, eta0 = {eta_gas(gam):.6f}")
print(f"gas gamma* = {gamma_star:.5f}; v_BR(0.8) = {vbr:.5f}, W = {vbr + 3*vtau:.6f} hartree")
for c in (1.0, 1.3, 1.7):
    print(f"gas c = {c}: v_TB/v_LDA - 1 = {(c*vbr + (3*c - 2)*vtau)/(-k/pi) - 1:.2e}")

# ---- hydrogen 1s density
def h_parts(r):
    d = np.exp(-2*r)/pi
    return map(float, tb_parts(d, 4*d*d, (4 - 4/r)*d, d/2))
for r in (0.2, 1.0, 2.5, 8.0):
    vH = quad(lambda q: 4*q*q*np.exp(-2*q)/r, 0, r)[0] + quad(lambda q: 4*q*np.exp(-2*q), r, np.inf)[0]
    assert abs(list(h_parts(r))[0] + vH) < 1e-8
def W_h(r):
    p, q = h_parts(r)
    return p + 3*q
r0 = brentq(W_h, 0.5, 3.0)
assert abs((1 - np.exp(-2*r0)*(1 + r0))/r0 - 3*C) < 1e-8
assert W_h(0.5) < 0 < W_h(3.0) and abs(W_h(20.0) - (3*C - 1/20)) < 1e-8
print(f"H atom: W changes sign at r = {r0:.4f} bohr")
print(f"H atom: W(0.5) = {W_h(0.5):.4f}, W(3) = {W_h(3.0):.4f}, W(20 bohr) = {W_h(20.0):.4f} hartree")

# ---- midpoint of two 1s centres, derivatives by finite differences
R = 6.0
S = R**3/4*dblquad(lambda nu, m: (m*m - nu*nu)*np.exp(-R*m), 1, 12, -1, 1, epsabs=1e-13)[0]
assert abs(S - np.exp(-R)*(1 + R + R*R/3)) < 1e-8
phi = lambda p, z0: np.exp(-np.linalg.norm(p - np.array([0, 0, z0])))/np.sqrt(pi)
sig_g = lambda p: (phi(p, R/2) + phi(p, -R/2))/np.sqrt(2*(1 + S))
sig_u = lambda p: (phi(p, R/2) - phi(p, -R/2))/np.sqrt(2*(1 - S))
print(f"two centres R = {R} bohr: overlap S = {S:.5f}")
Wmid = {}
for name, orbs in (("g+u", (sig_g, sig_u)), ("g only", (sig_g,))):
    h = 1e-3; steps = h*np.eye(3); o = np.zeros(3)
    dens = lambda p: sum(f(p)**2 for f in orbs)
    d = dens(o)
    t2 = 0.5*sum(((f(e) - f(-e))/(2*h))**2 for f in orbs for e in steps)
    g2 = sum(((dens(e) - dens(-e))/(2*h))**2 for e in steps)
    lp = sum((dens(e) + dens(-e) - 2*d)/h**2 for e in steps)
    p, q = map(float, tb_parts(d, g2, lp, t2))
    Wmid[name] = p + 3*q
    assert abs(2*t2/d - ((1 + S)/(1 - S) if len(orbs) == 2 else 0.0)) < 1e-5
    print(f" {name}: rho = {d:.4e} bohr^-3, 2t/rho = {2*t2/d:.4f} bohr^-2")
    print(f" {name}: v_BR = {p:.4f}, 3 v_tau = {3*q:.4f}, W = {p + 3*q:.4f} hartree")
assert Wmid["g only"] < 0 < Wmid["g+u"]

# ---- model insulator: simple cubic, v_ext = -V0 sum cos(2 pi x_i / a), 2 electrons per cell
A, V0 = 6.0, 0.3
class Crystal:
    def __init__(self, cut, N, nk):
        self.cut, self.N, self.cache = cut, N, {}
        f = np.fft.fftfreq(N, 1/N)*2*pi/A
        self.G = np.meshgrid(f, f, f, indexing='ij')
        self.G2 = sum(g*g for g in self.G)
        c1 = np.cos(2*pi*np.arange(N)/N)
        self.vext = -V0*(c1[:, None, None] + c1[None, :, None] + c1[None, None, :])
        vals = [(2*j + 1)/(2*nk) for j in range(nk//2)]
        self.mesh = [(kk, len(set(itertools.permutations(kk)))/(nk//2)**3)
                     for kk in itertools.combinations_with_replacement(vals, 3)]
    def solve(self, v, kk, nb):
        N = self.N
        if kk not in self.cache:
            rng = np.arange(-6, 7)
            n = np.array(np.meshgrid(rng, rng, rng, indexing='ij')).reshape(3, -1).T
            n = n[np.linalg.norm(n + np.array(kk), axis=1) <= self.cut]
            dn = (n[:, None, :] - n[None, :, :]) % N
            self.cache[kk] = (n, (dn[..., 0]*N + dn[..., 1])*N + dn[..., 2], (n + np.array(kk))*2*pi/A)
        n, idx, q = self.cache[kk]
        H = (np.fft.fftn(v).real/N**3).ravel()[idx] + np.diag(0.5*np.sum(q*q, axis=1))
        e, cf = eigh(H, subset_by_index=[0, nb - 1])
        return e, cf, n, q
    def to_grid(self, n, cf):
        arr = np.zeros((self.N,)*3, complex)
        m = n % self.N
        arr[m[:, 0], m[:, 1], m[:, 2]] = cf
        return np.fft.ifftn(arr)*self.N**3
    def symmetrize(self, f):
        for ax in range(3):
            f = 0.5*(f + np.roll(np.flip(f, ax), 1, ax))
        return sum(f.transpose(p) for p in itertools.permutations(range(3)))/6
    def density(self, v):
        rho = t = erho = 0.0
        for kk, w in self.mesh:
            e, cf, n, q = self.solve(v, kk, 1)
            u2 = abs(self.to_grid(n, cf[:, 0]))**2
            rho = rho + w*u2; erho = erho + w*e[0]*u2
            t = t + 0.5*w*sum(abs(self.to_grid(n, q[:, i]*cf[:, 0]))**2 for i in range(3))
        rho, t, erho = (self.symmetrize(f)/A**3 for f in (rho, t, erho))
        F = np.fft.fftn(rho)
        g2 = sum(np.fft.ifftn(1j*g*F).real**2 for g in self.G)
        lap = np.fft.ifftn(-self.G2*F).real
        vH = np.fft.ifftn(8*pi*F/np.where(self.G2 > 0, self.G2, np.inf)).real
        return dict(rho=rho, t=t, erho=erho, g2=g2, lap=lap, vH=vH)
    def scf(self, mode, v, tol=1e-7):
        X, Fs = [], []
        for _ in range(80):
            d = self.density(v)
            if mode == 'lda':
                vx = -kf(d['rho'])/pi
            else:
                d['vbr'], d['vtau'] = tb_parts(d['rho'], d['g2'], d['lap'], d['t'])
                d['g'] = np.mean(np.sqrt(d['g2'])/d['rho'])
                d['c'] = -0.012 + 1.023*np.sqrt(d['g']) if mode == 'tb09' else mode
                vx = d['c']*d['vbr'] + (3*d['c'] - 2)*d['vtau']
            f = (self.vext + d['vH'] + vx - v).ravel()
            if abs(f).max() < tol:
                return v, d
            X, Fs = X[-6:] + [v.ravel()], Fs[-6:] + [f]
            new = X[-1] + 0.5*f
            if len(X) > 1:
                dX, dF = np.diff(np.array(X), axis=0).T, np.diff(np.array(Fs), axis=0).T
                new = new - (dX + 0.5*dF) @ np.linalg.lstsq(dF, f, rcond=1e-10)[0]
            v = new.reshape(v.shape)
        raise AssertionError("self-consistency not reached")
    def edges(self, v):
        ks = list(itertools.combinations_with_replacement((0.5, 0.25, 0.0), 3))
        es = np.array([self.solve(v, kk, 2)[0] for kk in ks])
        iv, ic = es[:, 0].argmax(), es[:, 1].argmin()
        return es[ic, 1] - es[iv, 0], ks[iv], ks[ic]

cr = Crystal(3.7, 20, 4)
vl, dl = cr.scf('lda', 0.9*cr.vext)
assert abs(dl['rho'].mean()*A**3 - 1) < 1e-10
assert abs((dl['t'] + vl*dl['rho'] - dl['erho']).mean()*A**3) < 1e-9
resid = dl['t'] - dl['lap']/4 + vl*dl['rho'] - dl['erho']
assert abs(resid).max() < 1e-2*abs(dl['lap']).max()/4
gap_lda = cr.edges(vl)[0]
v1, d1 = cr.scf(1.0, vl)
gap1, kv, kc = cr.edges(v1)
assert kv == (0.5, 0.5, 0.5) and kc == (0.5, 0.0, 0.0)
W = d1['vbr'] + 3*d1['vtau']
rho = d1['rho']
print(f"crystal a = {A} bohr, V0 = {V0} hartree, mean rho_sigma = {rho.mean():.5f} bohr^-3")
print(f"plane waves at X: {len(cr.cache[kc][0])}, grid {cr.N}^3; VBM k = {kv}, CBM k = {kc} (2pi/a)")
print("c = 1 density: point, rho (bohr^-3), t/t_unif, eta, v_BR, 3 v_tau, W (hartree)")
hN = cr.N//2; Wp = []
for name, p in (("site", (0, 0, 0)), ("edge", (hN, 0, 0)), ("face", (hN, hN, 0)), ("centre", (hN, hN, hN))):
    kp = kf(rho[p]); Wp.append(W[p])
    print(f" {name}: {rho[p]:.3e} {d1['t'][p]/(0.3*kp*kp*rho[p]):.3f} {d1['vbr'][p]/(-1.5*kp/pi):.3f}"
          f" {d1['vbr'][p]:.4f} {3*d1['vtau'][p]:.4f} {W[p]:.4f}")
assert Wp[0] < Wp[1] < Wp[2] < Wp[3] and Wp[0] < 0 < Wp[3]
ev, cv, nv, _ = cr.solve(v1, kv, 2)
ec, cc, nc, _ = cr.solve(v1, kc, 3)
assert ev[1] - ev[0] > 1e-2 and ec[2] - ec[1] > 1e-2 and ec[1] - ec[0] > 1e-2
pv, pc = abs(cr.to_grid(nv, cv[:, 0]))**2, abs(cr.to_grid(nc, cc[:, 1]))**2
Wv, Wc = np.mean(W*pv), np.mean(W*pc)
dc = 1e-3
fd = (cr.edges(v1 + dc*W)[0] - cr.edges(v1 - dc*W)[0])/(2*dc)
assert abs(fd - (Wc - Wv)) < 1e-5 and Wc > Wv
low = rho < rho.mean()
assert np.mean(pc*low) > np.mean(pv*low) and W[low].mean() > 0 and W[low].mean() > W[~low].mean()
part_br, part_tau = np.mean(d1['vbr']*(pc - pv)), np.mean(3*d1['vtau']*(pc - pv))
part_pos, part_neg = np.mean(np.maximum(W, 0)*(pc - pv)), np.mean(np.minimum(W, 0)*(pc - pv))
assert min(part_br, part_tau, part_pos, part_neg) > 0
print(f"low-density region (rho < mean): volume fraction {low.mean():.3f}")
print(f" weight there: VBM {np.mean(pv*low):.3f}, CBM {np.mean(pc*low):.3f}")
print(f" mean W: low region {W[low].mean():.4f}, high region {W[~low].mean():.4f} hartree")
print(f"<W>_VBM = {Wv:.4f}, <W>_CBM = {Wc:.4f} hartree")
print(f"frozen dEg/dc = {Wc - Wv:.5f} hartree = {(Wc - Wv)*EV:.2f} eV; finite difference {fd:.5f} hartree")
print(f" split: v_BR {part_br:.4f}, 3 v_tau {part_tau:.4f} hartree")
print(f" split: W>0 part {part_pos:.4f}, W<0 part {part_neg:.4f} hartree")
slope_scf = (cr.edges(cr.scf(1.05, v1 + 0.05*W)[0])[0] - cr.edges(cr.scf(0.95, v1 - 0.05*W)[0])[0])/0.1
assert slope_scf > 0
print(f"self-consistent dEg/dc at c = 1: {slope_scf:.4f} hartree = {slope_scf*EV:.2f} eV")
print(f"gap LDA exchange: {gap_lda:.4f} hartree = {gap_lda*EV:.2f} eV")
print(f"gap c = 1.0: {gap1:.4f} hartree = {gap1*EV:.2f} eV")
gaps, v = [gap_lda, gap1], v1
for c in (1.2, 1.4):
    v, _ = cr.scf(c, v + 0.2*W)
    gaps.append(cr.edges(v)[0])
    print(f"gap c = {c}: {gaps[-1]:.4f} hartree = {gaps[-1]*EV:.2f} eV")
assert gaps[0] > 0 and np.all(np.diff(gaps) > 0)
vt, dt = cr.scf('tb09', v1 + 0.2*W)
gap_tb = cr.edges(vt)[0]
assert gap_tb > gap_lda
print(f"self-consistent c: g = {dt['g']:.3f} bohr^-1, c = {dt['c']:.3f}")
print(f"gap at that c: {gap_tb:.4f} hartree = {gap_tb*EV:.2f} eV")
fine = Crystal(4.5, 24, 6)
vf, df = fine.scf('tb09', 0.9*fine.vext, tol=1e-5)
gap_fine = fine.edges(vf)[0]
assert abs(gap_fine - gap_tb) < 2e-3
print(f"finer basis, 24^3 grid, 6^3 mesh: c = {df['c']:.3f}, gap = {gap_fine:.4f} hartree")
print("every check passed")
```

Printed output:

```
C = 0.20547, 3C = 0.61640
gas rs = 3.0 bohr: rho_sigma = 0.004421 bohr^-3, k = 0.63972 bohr^-1
gas v_Slater = -0.30544, v_LDA = -0.20363, v_tau = 0.10181 hartree
gas gamma = 0.8: x = 1.10157, eta0 = 0.999600
gas gamma = 1.0: x = 0.93487, eta0 = 0.974465
gas gamma* = 0.79704; v_BR(0.8) = -0.30532, W = 0.000122 hartree
gas c = 1.0: v_TB/v_LDA - 1 = -6.00e-04
gas c = 1.3: v_TB/v_LDA - 1 = -7.80e-04
gas c = 1.7: v_TB/v_LDA - 1 = -1.02e-03
H atom: W changes sign at r = 1.3766 bohr
H atom: W(0.5) = -0.2800, W(3) = 0.2864, W(20 bohr) = 0.5664 hartree
two centres R = 6.0 bohr: overlap S = 0.04710
 g+u: rho = 1.5070e-03 bohr^-3, 2t/rho = 1.0988 bohr^-2
 g+u: v_BR = -0.3156, 3 v_tau = 0.6462, W = 0.3306 hartree
 g only: rho = 1.5070e-03 bohr^-3, 2t/rho = 0.0000 bohr^-2
 g only: v_BR = -0.2929, 3 v_tau = 0.0000, W = -0.2929 hartree
crystal a = 6.0 bohr, V0 = 0.3 hartree, mean rho_sigma = 0.00463 bohr^-3
plane waves at X: 216, grid 20^3; VBM k = (0.5, 0.5, 0.5), CBM k = (0.5, 0.0, 0.0) (2pi/a)
c = 1 density: point, rho (bohr^-3), t/t_unif, eta, v_BR, 3 v_tau, W (hartree)
 site: 4.552e-02 0.006 0.956 -0.6351 0.0535 -0.5816
 edge: 3.908e-03 2.841 1.048 -0.3072 0.4941 0.1869
 face: 3.115e-04 31.487 2.154 -0.2717 0.7079 0.4362
 centre: 2.204e-05 284.544 4.719 -0.2462 0.8801 0.6339
low-density region (rho < mean): volume fraction 0.721
 weight there: VBM 0.087, CBM 0.592
 mean W: low region 0.3441, high region -0.0156 hartree
<W>_VBM = -0.1074, <W>_CBM = 0.1729 hartree
frozen dEg/dc = 0.28032 hartree = 7.63 eV; finite difference 0.28032 hartree
 split: v_BR 0.0993, 3 v_tau 0.1811 hartree
 split: W>0 part 0.1564, W<0 part 0.1239 hartree
self-consistent dEg/dc at c = 1: 0.2425 hartree = 6.60 eV
gap LDA exchange: 0.1280 hartree = 3.48 eV
gap c = 1.0: 0.1644 hartree = 4.47 eV
gap c = 1.2: 0.2159 hartree = 5.88 eV
gap c = 1.4: 0.2742 hartree = 7.46 eV
self-consistent c: g = 1.913 bohr^-1, c = 1.403
gap at that c: 0.2751 hartree = 7.48 eV
finer basis, 24^3 grid, 6^3 mesh: c = 1.404, gap = 0.2753 hartree
every check passed
```
